**Madelung constant of an ion on the unrelaxed rock-salt (001) surface**

The program tests the relation M_surf = (M_bulk + M_layer)/2, where the three constants belong to an ion in the top plane, in the bulk and in a single isolated plane, with distances in units of the nearest-neighbour distance d. The bulk constant comes from an Ewald sum and the layer constant from zeta functions. The program asserts that their average agrees with a charge-by-charge sum over a 12-plane slab; both print as 1.681554. It also asserts the one-sided plane sum against half the difference of the bulk and layer constants, and the Fourier form of the plane potential, the second-plane constant, the field at a top-plane ion, the potential of a dipole sheet, the lattice sum of 1/r³ and the Born energy, each against an explicit sum, a finite difference or quadrature. For cadmium oxide with rough inputs (d = 0.235 nm, charges ±2) the site potential is 20.61 V at the surface and 21.42 V in the bulk. The estimated potential steps from rumpling (1.54 V) and electronic polarization of the top-plane ions alone (1.20 V) exceed the 0.81 V difference, so that difference describes the ideal point-ion lattice and not a measured level shift.

## Check in Python

```python
# Result under test: for an ion in the top plane of an unrelaxed rock-salt
# (001) surface, M_surf = (M_bulk + M_layer)/2.
# M = -sum' s/r : r in units of the nearest-neighbour distance d,
# s = +1 for ions of the same sign as the chosen ion, -1 for the others.
# The site potential has magnitude M*Z*e/(4 pi eps0 d).
# phi(z): potential of one checkerboard plane at height z above a like ion.
# T: contribution of all planes on one side of the ion to M.
import numpy as np
from mpmath import mp, zeta
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

mp.dps = 20


def ewald_bulk(eta=1.5, n_real=6, n_recip=9):
    """Bulk constant from an Ewald sum."""
    g = np.arange(-n_real, n_real + 1)
    x, y, z = np.meshgrid(g, g, g, indexing="ij")
    r = np.sqrt(x**2 + y**2 + z**2).ravel()
    s = (1 - 2 * ((x + y + z) % 2)).ravel()
    keep = r > 0
    real = np.sum(s[keep] * erfc(eta * r[keep]) / r[keep])
    o = np.arange(-n_recip, n_recip + 1, 2) * np.pi
    a, b, c = np.meshgrid(o, o, o, indexing="ij")
    g2 = a**2 + b**2 + c**2
    recip = np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
    return -(real + recip - 2 * eta / np.sqrt(np.pi))


def beta(s):
    """Dirichlet beta function from Hurwitz zeta functions."""
    return (zeta(s, mp.mpf(1) / 4) - zeta(s, mp.mpf(3) / 4)) / mp.mpf(4)**s


def plane_explicit(z, n=200):
    """Charge-by-charge sum over a neutral square patch (edge ions halved)."""
    i = np.arange(-n, n + 1)
    w = (1.0 - 2.0 * (i % 2))
    w[0] *= 0.5
    w[-1] *= 0.5
    r = np.sqrt(i[:, None]**2 + i[None, :]**2 + z**2)
    q = np.outer(w, w)
    if z == 0:
        r[n, n] = 1.0
        q[n, n] = 0.0
    return np.sum(q / r)


odd = np.arange(-15, 16, 2)
root = np.sqrt(odd[:, None]**2 + odd[None, :]**2)


def phi(z):
    """Fourier form of the plane potential."""
    return 2 * np.sum(np.exp(-np.pi * z * root) / root)


def slab_explicit(index, n_planes):
    """Constant of an ion in plane 'index' (0 = top) of a slab."""
    total = 0.0
    for k in range(n_planes):
        dist = abs(k - index)
        total -= (-1)**dist * plane_explicit(dist)
    return total


# --- constants and the main result ---
M_bulk = ewald_bulk()
M_layer = float(-4 * (1 - mp.sqrt(2)) * zeta(mp.mpf(1) / 2)
                * beta(mp.mpf(1) / 2) * -1)
M_surf = (M_bulk + M_layer) / 2
T_half = (M_bulk - M_layer) / 2
assert abs(ewald_bulk(eta=1.8, n_recip=11) - M_bulk) < 1e-9
assert abs(M_layer - slab_explicit(0, 1)) < 1e-6
M_surf_explicit = slab_explicit(0, 12)
assert abs(M_surf - M_surf_explicit) < 1e-6

# --- plane potential, one-sided sum, second plane ---
for height in (1, 2):
    assert abs(phi(height) - plane_explicit(height)) < 1e-6
T_series = sum((-1)**(k + 1) * phi(k) for k in range(1, 13))
assert abs(T_series - T_half) < 1e-8
M_second = M_bulk + phi(1) - T_half
assert abs(M_second - slab_explicit(1, 12)) < 1e-6
slabs = [slab_explicit(0, n) for n in (1, 2, 3, 4)]

# --- field of the half-crystal at a top-plane ion, units Z e/(4 pi eps0 d^2)
field = sum((-1)**(k + 1) * 2 * np.pi * np.sum(np.exp(-np.pi * k * root))
            for k in range(1, 13))


def below(shift):
    return sum((-1)**(k + 1) * plane_explicit(k + shift) for k in range(1, 9))


step_h = 1e-3
field_fd = -(below(step_h) - below(-step_h)) / (2 * step_h)
assert abs(field_fd - field) < 1e-5   # finite-difference error about 1e-6

# --- dipole sheet: potential is +-2 pi p/A on its two sides ---
R = 400
i = np.arange(-R, R + 1)
r2 = (i[:, None]**2 + i[None, :]**2).astype(float)
inside = r2 <= R**2
h = 3.0
sheet = np.sum(h / (r2[inside] + h**2)**1.5)
assert abs(sheet - 2 * np.pi * (1 - h / np.hypot(R, h))) < 1e-3

# --- sum of 1/r^3 over the square lattice, for mutual depolarization ---
S_all = float(4 * zeta(mp.mpf(3) / 2) * beta(mp.mpf(3) / 2))
disc = inside & (r2 > 0)
assert abs(np.sum(r2[disc]**-1.5) + 2 * np.pi / R - S_all) < 1e-4
S_same = S_all / 2**1.5      # like ions form a square lattice of side sqrt(2)
S_other = S_all - S_same

# --- worked example: CdO, rough typical inputs ---
d = 0.235                    # nm
Z = 2.0
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # V nm
unit = coul * Z / d          # V
V_layer, V_surf, V_bulk = (unit * m for m in (M_layer, M_surf, M_bulk))
dV = V_bulk - V_surf

# --- neglected effects, rough inputs ---
Z_eff = 1.5
expansion, T_room, T_growth = 1.4e-5, 300.0, 500.0     # 1/K, K, K
d_hot = d * (1 + expansion * (T_growth - T_room))
V_thermal = V_surf * (1 - d / d_hot)
rumple = 0.02                # anion-cation height difference / d
V_rumple = 4 * np.pi * coul * Z * rumple * d / (2 * d**2)
alpha_O, alpha_Cd = 0.002, 0.001                      # nm^3
E0 = unit * field / d        # V/nm, outward at anions, inward at cations
A = np.array([[1 + alpha_O * S_same / d**3, alpha_O * S_other / d**3],
              [alpha_Cd * S_other / d**3, 1 + alpha_Cd * S_same / d**3]])
p_O, p_Cd = np.linalg.solve(A, [alpha_O * E0, -alpha_Cd * E0])
V_polar = 4 * np.pi * (p_O + p_Cd) / (2 * d**2)
eps_inf = 5.0
born = coul / (2 * d) * (1 - 1 / eps_inf)
born_quad = quad(lambda r: coul * (1 - 1 / eps_inf) / (2 * r**2),
                 d, np.inf)[0]
assert abs(born - born_quad) < 1e-6

print("POINT-ION CONSTANTS (dimensionless, distance unit d)")
print(f"bulk constant M_bulk               {M_bulk:.6f}")
print(f"single-plane constant M_layer      {M_layer:.6f}")
print(f"surface constant, average          {M_surf:.6f}")
print(f"surface constant, explicit 12-plane slab {M_surf_explicit:.6f}")
print(f"average of 1.7476 and 1.6155       {(1.7476 + 1.6155) / 2:.5f}")
print(f"one-sided contribution T           {T_half:.6f}")
print(f"T from rounded inputs              {(1.7476 - 1.6155) / 2:.5f}")
print(f"surface deficit T/M_bulk           {100 * T_half / M_bulk:.2f} %")
for k in (1, 2, 3):
    print(f"plane potential phi({k})             {phi(k):.7f}")
print(f"decay factor exp(-sqrt(2) pi)      {np.exp(-np.sqrt(2)*np.pi):.5f}")
for n, value in zip((1, 2, 3, 4), slabs):
    print(f"top-ion constant, {n}-plane slab     {value:.6f}")
print(f"second-plane constant              {M_second:.6f}")
print("CdO EXAMPLE (rough inputs)")
print(f"distance d                         {d:.3f} nm")
print(f"formal charge number Z             {Z:.0f}")
print(f"e/(4 pi eps0)                      {coul:.5f} V nm")
print(f"potential unit Z e/(4 pi eps0 d)   {unit:.3f} V")
print(f"isolated-plane site potential      {V_layer:.2f} V")
print(f"surface site potential             {V_surf:.2f} V")
print(f"bulk site potential                {V_bulk:.2f} V")
print(f"bulk minus surface                 {dV:.3f} V")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"reduced charge number              {Z_eff:.1f}")
print(f"surface potential, reduced charge  {V_surf * Z_eff / Z:.2f} V")
print(f"bulk minus surface, reduced charge {dV * Z_eff / Z:.3f} V")
print(f"linear expansion coefficient       {expansion:.1e} 1/K")
print(f"temperatures                       {T_room:.0f}, {T_growth:.0f} K")
print(f"fall of surface potential on heating {V_thermal:.3f} V")
print(f"rumpling / d                       {100 * rumple:.0f} %")
print(f"size of rumpling potential step    {V_rumple:.2f} V")
print(f"polarizability volumes O, Cd       {alpha_O}, {alpha_Cd} nm^3")
print(f"field constant at top-plane ion    {field:.4f}")
print(f"field at top-plane ion             {E0:.1f} V/nm")
print(f"lattice sum of 1/r^3 (d = 1)       {S_all:.4f}")
print(f"O dipole p/(4 pi eps0), outward    {p_O:.4f} V nm^2")
print(f"Cd dipole p/(4 pi eps0), outward   {p_Cd:.4f} V nm^2")
print(f"top-plane polarization step, vacuum - inside {V_polar:.2f} V")
print(f"electronic dielectric constant     {eps_inf:.0f}")
print(f"Born response, cavity radius d     {born:.2f} eV")
print("OK")
```

It prints:

```
POINT-ION CONSTANTS (dimensionless, distance unit d)
bulk constant M_bulk               1.747565
single-plane constant M_layer      1.615543
surface constant, average          1.681554
surface constant, explicit 12-plane slab 1.681554
average of 1.7476 and 1.6155       1.68155
one-sided contribution T           0.066011
T from rounded inputs              0.06605
surface deficit T/M_bulk           3.78 %
plane potential phi(1)             0.0667845
plane potential phi(2)             0.0007826
plane potential phi(3)             0.0000092
decay factor exp(-sqrt(2) pi)      0.01176
top-ion constant, 1-plane slab     1.615543
top-ion constant, 2-plane slab     1.682327
top-ion constant, 3-plane slab     1.681544
top-ion constant, 4-plane slab     1.681554
second-plane constant              1.748338
CdO EXAMPLE (rough inputs)
distance d                         0.235 nm
formal charge number Z             2
e/(4 pi eps0)                      1.43996 V nm
potential unit Z e/(4 pi eps0 d)   12.255 V
isolated-plane site potential      19.80 V
surface site potential             20.61 V
bulk site potential                21.42 V
bulk minus surface                 0.809 V
NEGLECTED EFFECTS (rough inputs)
reduced charge number              1.5
surface potential, reduced charge  15.46 V
bulk minus surface, reduced charge 0.607 V
linear expansion coefficient       1.4e-05 1/K
temperatures                       300, 500 K
fall of surface potential on heating 0.058 V
rumpling / d                       2 %
size of rumpling potential step    1.54 V
polarizability volumes O, Cd       0.002, 0.001 nm^3
field constant at top-plane ion    0.2947
field at top-plane ion             15.4 V/nm
lattice sum of 1/r^3 (d = 1)       9.0336
O dipole p/(4 pi eps0), outward    0.0358 V nm^2
Cd dipole p/(4 pi eps0), outward   -0.0253 V nm^2
top-plane polarization step, vacuum - inside 1.20 V
electronic dielectric constant     5
Born response, cavity radius d     2.45 eV
OK
```
